# Eliminating a floating Büttiker probe: coherent and sequential transmission: a program that tests the result

```python
# Result under test: a floating probe P between source S and drain D gives, at
# zero temperature and in linear response, G = (2e^2/h) T_eff with
#   T_eff = T_DS + T_DP*T_PS/(T_PS + T_PD),
# where T_ab is the transmission from b to a at the Fermi energy (per spin).
# With reciprocity the second term is the series combination of T_PS and T_PD.
# Device: armchair graphene nanoribbon, 13 atoms wide, nearest-neighbour model.
# Energies in eV measured from the Fermi energy, lengths in nm.
import numpy as np
from numpy.polynomial import Chebyshev
from scipy.optimize import brentq
from scipy import constants as const


def series(a, b):
    return a * b / (a + b)


# ---------- Three-site ring with flux: a case without reciprocity ----------
S, D, P = 0, 1, 2
k_lead, flux = 1.1, 1.2
hop = -np.exp(1j * flux / 3)
ring = np.diag([0.2, -0.3, 0.4]).astype(complex)
for a, b in ((0, 1), (1, 2), (2, 0)):
    ring[a, b] += hop
    ring[b, a] += np.conj(hop)
identity = np.eye(3)
bare = -2 * np.cos(k_lead) * identity - ring
# Wave matching to three semi-infinite chains of unit hopping
scattering = -np.linalg.solve(bare + np.exp(1j * k_lead) * identity,
                              bare + np.exp(-1j * k_lead) * identity)
prob = abs(scattering) ** 2
green = np.linalg.inv(bare + np.exp(1j * k_lead) * identity)
width = 2 * np.sin(k_lead)
off = ~np.eye(3, dtype=bool)
assert np.allclose((width ** 2 * abs(green) ** 2)[off], prob[off], atol=1e-12)
assert np.allclose(prob.sum(axis=0), 1) and np.allclose(prob.sum(axis=1), 1)
assert abs(prob[P, S] - prob[S, P]) > 1e-3


def keldysh_currents(occupation):
    spectral = 1j * (green - green.conj().T)
    filled = green @ np.diag(width * np.array(occupation)) @ green.conj().T
    return width * np.real(np.array(occupation) * np.diag(spectral)
                           - np.diag(filled))


f_probe = brentq(lambda f: keldysh_currents([1, 0, f])[P], 0, 1, xtol=1e-14)
ring_keldysh = keldysh_currents([1, 0, f_probe])[S]
f_back = brentq(lambda f: keldysh_currents([0, 1, f])[P], 0, 1, xtol=1e-14)
ring_reverse = keldysh_currents([0, 1, f_back])[D]
ring_formula = prob[D, S] + prob[D, P] * prob[P, S] / (prob[P, S] + prob[P, D])
ring_series = prob[D, S] + series(prob[P, S], prob[P, D])
ring_returns = prob[D, S] + prob[D, P] * prob[P, S] * sum(
    prob[P, P] ** n for n in range(2000))
assert abs(ring_keldysh - ring_formula) < 1e-10
assert abs(ring_reverse - ring_formula) < 1e-10
assert abs(ring_returns - ring_formula) < 1e-9

# ---------- Nanoribbon transistor ----------
T_HOP, BOND, ROWS, NCOL = 2.7, 0.142, 13, 172
GAMMA = 0.020
PERIOD = 1.5 * BOND
EC_LEAD, EC_CHANNEL, SPACER = -0.25, -0.10, 0.15
GATE_START, GATE_END, PROBE_END = 4.0, 14.0, 12.0


def mode_hopping(p):
    return 2 * T_HOP * np.cos(p * np.pi / (ROWS + 1))


HALF_GAP = abs(T_HOP - mode_hopping(5))


def profile(pad=0):
    """Positions, conduction-band edge, and mask of the probed sites."""
    c = np.arange(-pad, NCOL + pad)
    x = (c // 2) * PERIOD + (c % 2) * BOND
    gate = 0.5 * (np.tanh((x - GATE_START) / 0.7)
                  - np.tanh((x - GATE_END) / 0.7))
    edge = (EC_LEAD + (EC_CHANNEL - EC_LEAD) * gate
            + SPACER * np.exp(-0.5 * ((x - 13.0) / 0.8) ** 2))
    return x, edge, ((x >= GATE_START) & (x <= PROBE_END)).astype(float)


def lead_sigma(z, t1, t2):
    """Retarded self-energy of a semi-infinite chain of alternating hopping."""
    z = z + 1e-9j
    b = z * z - t1 ** 2 + t2 ** 2
    root = np.sqrt(b * b - 4 * z * z * t2 ** 2)
    candidates = [(b + root) / (2 * z * t2 ** 2), (b - root) / (2 * z * t2 ** 2)]
    return t2 ** 2 * min(candidates, key=lambda g: g.imag)


def chain_matrix(energy, potential, gamma, p):
    n = len(potential)
    t2 = mode_hopping(p)
    bonds = np.where(np.arange(n - 1) % 2 == 0, T_HOP, t2)
    m = np.diag(energy - potential + 0.5j * gamma).astype(complex)
    m += np.diag(bonds, 1) + np.diag(bonds, -1)
    sig_s = lead_sigma(energy - potential[0], T_HOP, t2)
    sig_d = lead_sigma(energy - potential[-1], T_HOP, t2)
    m[0, 0] -= sig_s
    m[-1, -1] -= sig_d
    return m, -2 * sig_s.imag, -2 * sig_d.imag


def transmissions(energy, potential, gamma, p=5):
    """T_DS, T_PS, T_PD of one transverse mode."""
    m, w_s, w_d = chain_matrix(energy, potential, gamma, p)
    rhs = np.zeros((len(potential), 2), complex)
    rhs[0, 0] = rhs[-1, 1] = 1
    g = np.linalg.solve(m, rhs)
    return np.array([w_s * w_d * abs(g[-1, 0]) ** 2,
                     w_s * np.sum(gamma * abs(g[:, 0]) ** 2),
                     w_d * np.sum(gamma * abs(g[:, 1]) ** 2)])


x, e_c, mask = profile()
potential = e_c - HALF_GAP
gamma = GAMMA * mask
t_ds, t_ps, t_pd = transmissions(0.0, potential, gamma)
t_seq = series(t_ps, t_pd)
t_eff = t_ds + t_seq
fraction = t_ps / (t_ps + t_pd)
t_free = transmissions(0.0, potential, 0 * gamma)[0]
weak = transmissions(0.0, potential, 1e-6 * mask)
assert abs(weak[0] + series(weak[1], weak[2]) - t_free) < 1e-3

# Convergence: contacts moved outward by 40 columns on each side
x_w, e_w, mask_w = profile(40)
wide = transmissions(0.0, e_w - HALF_GAP, GAMMA * mask_w)
pad_shift = wide[0] + series(wide[1], wide[2]) - t_eff
assert abs(pad_shift) < 1e-4

# Probe strength as inverse lifetime: attenuation in a uniform channel
t2 = mode_hopping(5)
e_kin = HALF_GAP - EC_CHANNEL
cos_kd = (e_kin ** 2 - T_HOP ** 2 - t2 ** 2) / (2 * T_HOP * t2)
hbar_v = PERIOD * T_HOP * t2 * np.sqrt(1 - cos_kd ** 2) / e_kin
uniform = transmissions(0.0, np.full(NCOL, EC_CHANNEL - HALF_GAP), gamma)[0]
probe_length = mask.sum() * PERIOD / 2
decay = np.exp(-GAMMA * probe_length / hbar_v)
assert abs(uniform / decay - 1) < 0.01
hbar_ev = const.hbar / const.e
lifetime_fs = hbar_ev / GAMMA * 1e15
free_path = hbar_v / GAMMA


# Finite bias at zero temperature; the potential follows the contacts
def finite_bias(volt):
    drop = 0.5 - np.clip((x - GATE_START) / (GATE_END - GATE_START), 0, 1)
    half = abs(volt) / 2
    nodes = half * np.cos(np.pi * (np.arange(11) + 0.5) / 11)
    data = np.array([transmissions(e, potential + volt * drop, gamma)
                     for e in nodes])
    ds, ps, pd = [Chebyshev.fit(nodes, data[:, j], 10,
                                domain=[-half, half]).integ() for j in range(3)]
    mu_s, mu_d = volt / 2, -volt / 2
    mu_p = brentq(lambda m: ps(mu_s) - ps(m) - pd(m) + pd(mu_d), -half, half)
    current = ds(mu_s) - ds(mu_d) + ps(mu_s) - ps(mu_p)
    return np.array([current / volt, (mu_p - mu_d) / volt])


small_bias = 0.5 * (finite_bias(1e-3) + finite_bias(-1e-3))
assert abs(small_bias[0] / t_eff - 1) < 1e-3
assert abs(small_bias[1] - fraction) < 1e-3
bias_50 = finite_bias(0.050)[0]


# Full two-dimensional ribbon, contacts by decimation
def ribbon(ncol, edge_factor):
    sites = [(c, j) for c in range(ncol)
             for j in range(1 if c % 4 < 2 else 2, ROWS + 1, 2)]
    index = {s: i for i, s in enumerate(sites)}
    h = np.zeros((len(sites), len(sites)))
    for (c, j), i in index.items():
        if c % 2 == 0:
            links = [((c + 1, j), edge_factor if j in (1, ROWS) else 1.0)]
        else:
            links = [((c + 1, j - 1), 1.0), ((c + 1, j + 1), 1.0)]
        for site, factor in links:
            if site in index:
                h[i, index[site]] = h[index[site], i] = -T_HOP * factor
    return h, np.array([c for c, j in sites])


def surface_green(z, h00, outward):
    one = np.eye(len(h00))
    bulk, surf = h00.astype(complex), h00.astype(complex)
    alpha, beta = outward.astype(complex), outward.T.astype(complex)
    for _ in range(60):
        g = np.linalg.inv(z * one - bulk)
        agb, bga = alpha @ g @ beta, beta @ g @ alpha
        surf, bulk = surf + agb, bulk + agb + bga
        alpha, beta = alpha @ g @ alpha, beta @ g @ beta
        if abs(alpha).max() + abs(beta).max() < 1e-13:
            break
    return np.linalg.inv(z * one - surf)


def ribbon_transport(edge_factor):
    cell2, _ = ribbon(8, edge_factor)
    n = len(cell2) // 2
    h00, h01 = cell2[:n, :n], cell2[:n, n:]
    half_gap = np.linalg.eigvalsh(h00 + h01 + h01.T)[n // 2]
    h, col = ribbon(NCOL, edge_factor)
    u = e_c - half_gap
    sig_s = h01.T @ surface_green(-u[0] + 1e-7j, h00, h01.T) @ h01
    sig_d = h01 @ surface_green(-u[-1] + 1e-7j, h00, h01) @ h01.T
    m = -h.astype(complex) + np.diag(-u[col] + 0.5j * gamma[col])
    m[:n, :n] -= sig_s
    m[-n:, -n:] -= sig_d
    rhs = np.zeros((len(h), 2 * n), complex)
    rhs[:n, :n] = np.eye(n)
    rhs[-n:, n:] = np.eye(n)
    g = np.linalg.solve(m, rhs)
    g_s, g_d = g[:, :n], g[:, n:]
    w_s = 1j * (sig_s - sig_s.conj().T)
    w_d = 1j * (sig_d - sig_d.conj().T)
    ds = np.trace(w_d @ g_s[-n:] @ w_s @ g_s[-n:].conj().T).real
    ps = np.sum(gamma[col] * np.sum((g_s @ w_s) * g_s.conj(), axis=1).real)
    pd = np.sum(gamma[col] * np.sum((g_d @ w_d) * g_d.conj(), axis=1).real)
    return half_gap, np.array([ds, ps, pd]), len(h)


gap_2d, t_2d, atoms = ribbon_transport(1.0)
assert abs(gap_2d - HALF_GAP) < 1e-9
assert np.allclose(t_2d, [t_ds, t_ps, t_pd], atol=1e-4)
gap_edge, t_edge, _ = ribbon_transport(1.12)
eff_edge = t_edge[0] + series(t_edge[1], t_edge[2])

# Independent local probes, one per probed chain site, all floating
m, w_s, w_d = chain_matrix(0.0, potential, gamma, 5)
g_full = np.linalg.inv(m)
on = np.flatnonzero(gamma)
from_s = GAMMA * w_s * abs(g_full[on, 0]) ** 2
from_d = GAMMA * w_d * abs(g_full[on, -1]) ** 2
between = GAMMA ** 2 * abs(g_full[np.ix_(on, on)]) ** 2
np.fill_diagonal(between, 0)
balance = np.diag(from_s + from_d + between.sum(axis=1)) - between
eff_local = t_ds + from_d @ np.linalg.solve(balance, from_s)

# 300 K: probe current zero in total, or zero at each energy
k_t = const.k * 300 / const.e
grid = np.linspace(-0.32, 0.32, 257)
thermal = np.array([sum(transmissions(e, potential, gamma, p) for p in (4, 5))
                    for e in grid])


def thermal_average(step):
    e, t = grid[::step], thermal[::step]
    w = (e[1] - e[0]) / (4 * k_t * np.cosh(e / (2 * k_t)) ** 2)
    mean = w @ t
    each = w @ (t[:, 0] + t[:, 1] * t[:, 2] / (t[:, 1] + t[:, 2] + 1e-30))
    return mean[0] + series(mean[1], mean[2]), each


hot_total, hot_each = thermal_average(1)
hot_coarse = thermal_average(2)[0]
assert abs(hot_coarse / hot_total - 1) < 2e-3
assert hot_total >= hot_each - 1e-12

g_quantum = 2 * const.e ** 2 / const.h * 1e6
field = np.max(abs(np.gradient(e_c, x))) * 10
margin = e_c.min() - (e_c - 2 * HALF_GAP).max()


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


print("RING WITH FLUX (no reciprocity)")
show("T_DS", prob[D, S])
print(f"T_PS, T_SP: {prob[P, S]:.4f}, {prob[S, P]:.4f}")
print(f"T_PD, T_DP: {prob[P, D]:.4f}, {prob[D, P]:.4f}")
show("return probability R_PP", prob[P, P])
show("T_eff, directional formula", ring_formula, digits=6)
show("T_eff, Keldysh balance", ring_keldysh, digits=6)
show("T_eff, sum over returns", ring_returns, digits=6)
show("symmetric series form (not valid here)", ring_series, digits=6)
print("NANORIBBON TRANSISTOR, inputs")
print(f"hopping {T_HOP} eV, bond {BOND} nm, width {ROWS} atoms, {atoms} atoms")
show("device length", NCOL / 2 * PERIOD, "nm", 2)
show("band gap", 2 * HALF_GAP, "eV")
print(f"band edge in contacts, under gate: {EC_LEAD:.2f}, {EC_CHANNEL:.2f} eV")
show("highest band edge (spacer)", e_c.max(), "eV")
show("probe strength hbar/tau", GAMMA * 1e3, "meV", 1)
show("lifetime tau", lifetime_fs, "fs", 1)
show("hbar*velocity under gate", hbar_v, "eV nm")
show("mean free path v*tau", free_path, "nm", 1)
print(f"uniform channel T_DS, exponential law: {uniform:.4f}, {decay:.4f}")
print("NANORIBBON TRANSISTOR, results at 0 K")
show("T_DS (coherent)", t_ds)
show("T_PS", t_ps)
show("T_PD", t_pd)
show("T_seq", t_seq)
show("T_eff", t_eff)
show("probe potential (mu_P-mu_D)/(mu_S-mu_D)", fraction)
show("2e^2/h", g_quantum, "uS", 3)
show("conductance", g_quantum * t_eff, "uS", 2)
show("resistance", 1e3 / (g_quantum * t_eff), "kOhm", 2)
show("T_DS without probe", t_free)
show("wrong sum: probe-free T_DS + T_seq", t_free + t_seq)
print(f"1 mV bias: T_eff {small_bias[0]:.5f}, potential {small_bias[1]:.5f}")
print("2D ribbon T_DS, T_PS, T_PD: " + ", ".join(f"{v:.4f}" for v in t_2d))
print(f"shift of T_eff, contacts moved outward: {pad_shift:.1e}")
for strength in (0.005, 0.020, 0.080):
    r = transmissions(0.0, potential, strength * mask)
    q = series(r[1], r[2])
    print(f"hbar/tau {strength*1e3:.0f} meV: T_DS {r[0]:.4f}, "
          f"T_seq {q:.4f}, T_eff {r[0]+q:.4f}")
print("NEGLECTED EFFECTS")
show("T_eff at 300 K, zero total probe current", hot_total)
show("T_eff at 300 K, zero probe current at each energy", hot_each)
print(f"shift of 300 K value, energy step doubled: {hot_coarse-hot_total:.1e}")
show("I/V at 50 mV, mu_S above mu_D, in units of 2e^2/h", bias_50)
print(f"T_eff with {len(on)} independent local probes: {eff_local:.4f}")
show("gap with edge bonds 12% stronger", 2 * gap_edge, "eV")
show("T_eff with those edge bonds, same band edge", eff_edge)
show("largest built-in field, column differences", field, "MV/cm", 2)
show("margin against band-to-band tunnelling", margin, "eV", 3)
print("verified")
```

Output:

```
RING WITH FLUX (no reciprocity)
T_DS: 0.2320
T_PS, T_SP: 0.5628, 0.0420
T_PD, T_DP: 0.1621, 0.6829
return probability R_PP: 0.2751
T_eff, directional formula: 0.762230
T_eff, Keldysh balance: 0.762230
T_eff, sum over returns: 0.762230
symmetric series form (not valid here): 0.357850
NANORIBBON TRANSISTOR, inputs
hopping 2.7 eV, bond 0.142 nm, width 13 atoms, 1118 atoms
device length: 18.32 nm
band gap: 0.7141 eV
band edge in contacts, under gate: -0.25, -0.10 eV
highest band edge (spacer): 0.0427 eV
probe strength hbar/tau: 20.0 meV
lifetime tau: 32.9 fs
hbar*velocity under gate: 0.3339 eV nm
mean free path v*tau: 16.7 nm
uniform channel T_DS, exponential law: 0.6208, 0.6198
NANORIBBON TRANSISTOR, results at 0 K
T_DS (coherent): 0.3647
T_PS: 0.4531
T_PD: 0.2247
T_seq: 0.1502
T_eff: 0.5149
probe potential (mu_P-mu_D)/(mu_S-mu_D): 0.6685
2e^2/h: 77.481 uS
conductance: 39.89 uS
resistance: 25.07 kOhm
T_DS without probe: 0.5769
wrong sum: probe-free T_DS + T_seq: 0.7271
1 mV bias: T_eff 0.51487, potential 0.66855
2D ribbon T_DS, T_PS, T_PD: 0.3647, 0.4531, 0.2247
shift of T_eff, contacts moved outward: 6.6e-08
hbar/tau 5 meV: T_DS 0.5149, T_seq 0.0453, T_eff 0.5602
hbar/tau 20 meV: T_DS 0.3647, T_seq 0.1502, T_eff 0.5149
hbar/tau 80 meV: T_DS 0.0901, T_seq 0.3172, T_eff 0.4072
NEGLECTED EFFECTS
T_eff at 300 K, zero total probe current: 0.5310
T_eff at 300 K, zero probe current at each energy: 0.5282
shift of 300 K value, energy step doubled: -1.5e-06
I/V at 50 mV, mu_S above mu_D, in units of 2e^2/h: 0.5542
T_eff with 75 independent local probes: 0.5037
gap with edge bonds 12% stronger: 0.8581 eV
T_eff with those edge bonds, same band edge: 0.5135
largest built-in field, column differences: 2.14 MV/cm
margin against band-to-band tunnelling: 0.421 eV
verified
```
